# Why mean-field theory overestimates the demixing temperature of an fcc alloy: test program

```python
"""Demixing temperature of an fcc alloy: mean field, pair theory, Monte Carlo.

Result under test: for H = -J * sum over neighbour pairs of s_i s_j (s = +1, -1;
J > 0; z = 12 neighbours), the demixing temperature tau = k_B T / J is
12 in mean-field theory, 2/ln(z/(z-2)) = 10.97 in the quasi-chemical pair
approximation, and about 9.79 in Monte Carlo. The pair value is an upper bound.
m = 1 - 2x is the order parameter for composition x, v = tanh(J/k_B T),
chi = sum over sites of the correlation <s_0 s_x> in the mixed phase,
Omega = regular-solution interaction energy per mixing atom = 24 J.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import gammaln

rng = np.random.default_rng(20817)
Z = 12
HALF_STEPS = [(1, 1, 0), (1, -1, 0), (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)]
ALL_STEPS = HALF_STEPS + [tuple(-c for c in s) for s in HALF_STEPS]


def fcc_bonds(cells):
    """Neighbour pairs of a periodic box with 4*cells**3 fcc sites."""
    width = 2 * cells
    grid = np.array(list(itertools.product(range(width), repeat=3)))
    sites = grid[grid.sum(axis=1) % 2 == 0]
    index = -np.ones((width,) * 3, dtype=int)
    index[tuple(sites.T)] = np.arange(len(sites))
    first = np.tile(np.arange(len(sites)), 6)
    second = np.concatenate([index[tuple(((sites + s) % width).T)]
                             for s in HALF_STEPS])
    return first, second, len(sites)


def cluster_monte_carlo(first, second, sites, temperatures, copies, steps, burn):
    """Swendsen-Wang sampling of independent copies, all in one large graph.
    Returns, per step and temperature: <m^2>, <m^4>, neighbour correlation."""
    systems = len(temperatures) * copies
    bonds = len(first)
    shift = np.repeat(np.arange(systems) * sites, bonds)
    end_a = np.tile(first, systems) + shift
    end_b = np.tile(second, systems) + shift
    p_system = np.repeat(1 - np.exp(-2 / np.array(temperatures)), copies)
    p_bond = np.repeat(p_system, bonds).astype(np.float32)
    total = systems * sites
    spins = np.ones(total, dtype=np.int8)
    record = np.empty((steps, 3, systems))
    for step in range(burn + steps):
        chosen = np.flatnonzero(rng.random(len(end_a), dtype=np.float32) < p_bond)
        chosen = chosen[spins[end_a[chosen]] == spins[end_b[chosen]]]
        graph = coo_matrix((np.ones(len(chosen)), (end_a[chosen], end_b[chosen])),
                           shape=(total, total))
        count, label = connected_components(graph, directed=False)
        new_sign = 2 * rng.integers(0, 2, count, dtype=np.int8) - 1
        spins = new_sign[label]
        if step >= burn:
            size = np.bincount(label)[label].astype(float)
            sum2 = size.reshape(systems, sites).sum(axis=1)
            sum4 = (size * size * size).reshape(systems, sites).sum(axis=1)
            active = np.bincount(chosen // bonds, minlength=systems)
            row = record[step - burn]
            row[0] = sum2 / sites**2
            row[1] = (3 * sum2**2 - 2 * sum4) / sites**4
            row[2] = 2 * active / (p_system * bonds) - 1
    return record.reshape(steps, 3, len(temperatures), copies).mean(axis=3)


# ---- alloy pair energies against the Ising form, at fixed composition ----
small_a, small_b, small_n = fcc_bonds(4)
assert np.all(np.bincount(np.concatenate([small_a, small_b])) == Z)
pair_energy = np.array([[-1.3, -0.7], [-0.7, -0.9]])
j_test = (pair_energy[0, 1] - (pair_energy[0, 0] + pair_energy[1, 1]) / 2) / 2
alloy_energy, ising_energy = [], []
species = (np.arange(small_n) < 90).astype(int)
for arrangement in (species, rng.permutation(species)):
    sign = 1 - 2 * arrangement
    alloy_energy.append(pair_energy[arrangement[small_a], arrangement[small_b]].sum())
    ising_energy.append(-j_test * (sign[small_a] * sign[small_b]).sum())
assert abs(np.diff(alloy_energy)[0] - np.diff(ising_energy)[0]) < 1e-8
assert abs(np.diff(ising_energy)[0]) > 1


# ---- mean field: exact sums for the fully connected model ----
def connected_binder(n, tau):
    up = np.arange(n + 1)
    m = (2 * up - n) / n
    log_weight = -gammaln(up + 1) - gammaln(n - up + 1) + Z * n * m**2 / (2 * tau)
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    return 1 - (weight @ m**4) / (3 * (weight @ m**2)**2)


tau_connected = brentq(lambda t: connected_binder(8000, t) - connected_binder(2000, t),
                       11.5, 12.5)
tau_mf = float(Z)
assert abs(tau_connected - tau_mf) < 0.03      # finite-size shift of order 1/n


# ---- pair approximation: numerical minimisation of its free energy ----
def pair_free_energy(m, tau):
    def value(eps):
        like_a, like_b = (1 + 2 * m + eps) / 4, (1 - 2 * m + eps) / 4
        unlike = (1 - eps) / 4
        pairs = (like_a * np.log(like_a) + like_b * np.log(like_b)
                 + 2 * unlike * np.log(unlike))
        single = sum(c * np.log(c) for c in ((1 + m) / 2, (1 - m) / 2))
        return -Z / 2 * eps + tau * (Z / 2 * pairs - (Z - 1) * single)
    low = 2 * abs(m) - 1
    best = minimize_scalar(value, bounds=(low + 1e-12, 1 - 1e-12), method="bounded",
                           options={"xatol": 1e-10})
    return best.fun, best.x


tau_pair = 2 / np.log(Z / (Z - 2))
tau_pair_numeric = brentq(
    lambda t: pair_free_energy(0.02, t)[0] - pair_free_energy(0.0, t)[0], 10, 12)
assert abs(tau_pair_numeric - tau_pair) < 0.01  # finite step in m
eps_pair = pair_free_energy(0.0, tau_pair)[1]
assert abs(eps_pair - 1 / (Z - 1)) < 1e-5
mixed = pair_free_energy(0.0, 1.005 * tau_pair)[0]
assert all(pair_free_energy(m, 1.005 * tau_pair)[0] > mixed
           for m in np.linspace(0.03, 0.97, 48))   # no earlier first-order jump
h_step = 0.01
curvature = 2 * (pair_free_energy(h_step, 13.0)[0]
                 - pair_free_energy(0.0, 13.0)[0]) / h_step**2
v13 = np.tanh(1 / 13.0)
chi_tree = (1 + v13) / (1 - (Z - 1) * v13)
assert abs(13.0 / curvature / chi_tree - 1) < 0.01

# ---- 13-site cluster: full enumeration tests sampler and path bound ----
points = np.array([(0, 0, 0)] + ALL_STEPS)
distance2 = ((points[:, None] - points[None])**2).sum(axis=2)
cl_a, cl_b = np.where(np.triu(distance2 == 2))
states = np.array(list(itertools.product((1, -1), repeat=13)))
bond_sum = (states[:, cl_a] * states[:, cl_b]).sum(axis=1)
boltzmann = np.exp(bond_sum / 10.0)
boltzmann /= boltzmann.sum()
exact_m2 = boltzmann @ (states.mean(axis=1)**2)
exact_m4 = boltzmann @ (states.mean(axis=1)**4)
exact_corr = boltzmann @ bond_sum / len(cl_a)
sampled = cluster_monte_carlo(cl_a, cl_b, 13, [10.0], 400, 150, 20).mean(axis=0)[:, 0]
assert abs(sampled[0] / exact_m2 - 1) < 0.02
assert abs(sampled[1] / exact_m4 - 1) < 0.04
assert abs(sampled[2] - exact_corr) < 0.015     # sampling error about 0.003
adjacent = [np.flatnonzero(row == 2).tolist() for row in distance2]


def path_sum(site, visited, v):
    """Sum of v**length over self-avoiding paths that leave the given site."""
    return sum(v * (1 + path_sum(nxt, visited | {nxt}, v))
               for nxt in adjacent[site] if nxt not in visited)


exact_centre = boltzmann @ (states[:, 0] * states[:, 1:].sum(axis=1))
path_centre = path_sum(0, frozenset([0]), np.tanh(1 / 10.0))
assert exact_centre < path_centre

# ---- self-avoiding walks on the infinite fcc lattice ----
codes = [4096 * a + 64 * b + c for a, b, c in ALL_STEPS]


def count_walks(position, visited, remaining):
    if remaining == 1:
        return sum([position + s not in visited for s in codes])
    total = 0
    for s in codes:
        nxt = position + s
        if nxt not in visited:
            visited.add(nxt)
            total += count_walks(nxt, visited, remaining - 1)
            visited.remove(nxt)
    return total


WALK = 7
continuations = {n: count_walks(codes[0], {0, codes[0]}, n - 1)
                 for n in range(2, WALK + 1)}
assert continuations[2] == Z - 1
assert continuations[3] < (Z - 1)**2            # triangles remove walks
growth_bound = continuations[WALK]**(1 / (WALK - 1))
tau_bound = 1 / np.arctanh(1 / growth_bound)
assert tau_bound < tau_pair < tau_mf

# ---- same number of neighbours, with and without short loops ----
big_a, big_b, big_n = fcc_bonds(8)
graph_n = 4096
graph_a = np.tile(np.arange(graph_n), 6)
graph_b = np.concatenate([rng.permutation(graph_n) for _ in range(6)])
chi_graph = graph_n * cluster_monte_carlo(graph_a, graph_b, graph_n, [13.0],
                                          2, 400, 30)[:, 0].mean()
chi_fcc = big_n * cluster_monte_carlo(big_a, big_b, big_n, [13.0],
                                      4, 400, 30)[:, 0].mean()
chi_mf = 1 / (1 - Z / 13.0)
assert abs(chi_graph / chi_tree - 1) < 0.06     # finite graph: order chi^2/n
assert chi_fcc < 0.93 * chi_graph < chi_mf

# ---- Monte Carlo demixing temperature from the Binder-cumulant crossing ----
temperatures = np.array([9.6, 9.7, 9.8, 9.9, 10.0])
BLOCKS = 12
run_small = cluster_monte_carlo(small_a, small_b, small_n, temperatures, 8, 840, 60)
run_big = cluster_monte_carlo(big_a, big_b, big_n, temperatures, 1, 3600, 150)


def binder(run):
    mean = run.reshape(-1, 3, len(temperatures)).mean(axis=0)
    return 1 - mean[1] / (3 * mean[0]**2)


def crossing(run_1, run_2):
    fit = np.polyfit(temperatures - 9.8, binder(run_2) - binder(run_1), 2)
    return 9.8 + brentq(lambda d: np.polyval(fit, d), -0.2, 0.2)


gap = binder(run_big) - binder(run_small)
assert gap[0] > 0 > gap[-1]
tau_mc = crossing(run_small, run_big)
blocks_1 = run_small.reshape(BLOCKS, -1, 3, len(temperatures))
blocks_2 = run_big.reshape(BLOCKS, -1, 3, len(temperatures))
reduced = [crossing(np.delete(blocks_1, b, axis=0), np.delete(blocks_2, b, axis=0))
           for b in range(BLOCKS)]
tau_error = np.sqrt((BLOCKS - 1) * np.var(reduced))
TAU_CLAIMED = 9.79
assert tau_error < 0.05
assert abs(tau_mc - TAU_CLAIMED) < 0.10         # sampling plus finite-size shift
assert tau_mc + 3 * tau_error < tau_bound
corr_mc = run_big[:, 2, 2].mean()
assert corr_mc > 2 * eps_pair

# ---- example: nearest-neighbour attraction model, Omega as in cubic GaN-InN ----
# In the real alloy, mismatch strain gives the short-range correlation energy the
# opposite sign, so the corrections to mean field found here do not carry over.
EV, KB = constants.e, constants.k
omega_ev, growth_kelvin = 0.26, 1000.0
j_kelvin = omega_ev * EV / (2 * Z) / KB
tau_growth = growth_kelvin / j_kelvin
m_mf = brentq(lambda m: m - np.tanh(Z * m / tau_growth), 0.05, 1)
v_growth = np.tanh(1 / tau_growth)
cavity = brentq(lambda h: h - (Z - 1) * np.arctanh(v_growth * np.tanh(h)), 1e-3, 5)
m_pair = np.tanh(Z / (Z - 1) * cavity)
m_pair_min = minimize_scalar(lambda m: pair_free_energy(m, tau_growth)[0],
                             bounds=(0.3, 0.99), method="bounded").x
assert abs(m_pair - m_pair_min) < 1e-3
m_mc = np.sqrt(cluster_monte_carlo(big_a, big_b, big_n, [tau_growth],
                                   4, 300, 50)[:, 0].mean())
assert m_mc < m_pair + 0.002 and m_pair < m_mf

# ---- sizes of neglected effects, rough or assumed inputs ----
c11, c12, mismatch, lattice_nm = 240e9, 130e9, 0.10, 0.47
relaxed = minimize_scalar(lambda e: c11 / 2 * (2 + e**2) + c12 * (1 + 2 * e))
modulus = c11 + c12 - 2 * c12**2 / c11
assert abs(relaxed.fun / modulus - 1) < 1e-6
elastic_ev = modulus * mismatch**2 * (lattice_nm * 1e-9)**3 / 4 / EV
vib_entropy = 0.2                               # k_B per cation, assumed
vib_factor = 1 / (1 + TAU_CLAIMED * vib_entropy / (2 * Z))
t_vib = brentq(lambda t: KB * t - TAU_CLAIMED / (2 * Z)
               * (omega_ev * EV - vib_entropy * KB * t), 1, 5000)
assert abs(t_vib / (TAU_CLAIMED * j_kelvin) - vib_factor) < 1e-6
omega_slope = 0.02                              # eV, assumed
x_poly = np.polynomial.Polynomial([0, 1])
enthalpy = x_poly * (1 - x_poly) * (omega_ev + omega_slope * (1 - 2 * x_poly))
x_grid = np.linspace(0.01, 0.99, 9801)
spinodal = -x_grid * (1 - x_grid) * enthalpy.deriv(2)(x_grid) * EV / KB
asymmetry_shift = spinodal.max() / (tau_mf * j_kelvin) - 1

print("Demixing temperatures, k_B T / J")
print(f"mean field                         {tau_mf:.2f}")
print(f"fully connected model, exact sums  {tau_connected:.3f}")
print(f"pair approximation, formula        {tau_pair:.4f}")
print(f"pair approximation, minimised      {tau_pair_numeric:.4f}")
print(f"rigorous upper bound from walks    {tau_bound:.3f}")
print(f"Monte Carlo, this program          {tau_mc:.3f} +- {tau_error:.3f}")
print(f"Monte Carlo benchmark (input)      {TAU_CLAIMED:.2f}")
print(f"mean field / benchmark             {tau_mf / TAU_CLAIMED:.3f}")
print(f"pair approximation / benchmark     {tau_pair / TAU_CLAIMED:.3f}")
print("Walks and correlations")
print("walks per first step, n=2..7      ", *continuations.values())
print(f"bound on walk growth constant      {growth_bound:.3f}")
print(f"pair <ss'> at its transition       {eps_pair:.4f}")
print(f"MC <ss'> at 9.8, 2048 sites        {corr_mc:.3f}")
print(f"13 sites, tau=10: exact corr. sum  {exact_centre:.3f}")
print(f"13 sites, tau=10: path bound       {path_centre:.3f}")
print("Binder cumulants at 9.6, 9.8, 10.0")
print("256 sites                         ", *np.round(binder(run_small)[::2], 3))
print("2048 sites                        ", *np.round(binder(run_big)[::2], 3))
print("Susceptibility chi at k_B T / J = 13")
print(f"mean field                         {chi_mf:.2f}")
print(f"tree (pair) formula                {chi_tree:.2f}")
print(f"random graph, 12 neighbours, MC    {chi_graph:.2f}")
print(f"fcc, MC                            {chi_fcc:.2f}")
print("Example: pair-attraction model with a GaN-InN-like Omega, not the real alloy")
print(f"Omega                              {omega_ev:.2f} eV per cation")
print(f"J                                  {omega_ev / 24 * 1000:.2f} meV")
print(f"J / k_B                            {j_kelvin:.1f} K")
print(f"demixing, mean field               {tau_mf * j_kelvin:.0f} K")
print(f"demixing, pair approximation       {tau_pair * j_kelvin:.0f} K")
print(f"demixing, benchmark 9.79           {TAU_CLAIMED * j_kelvin:.0f} K")
print(f"growth temperature                 {growth_kelvin:.0f} K")
print(f"growth temperature, k_B T / J      {tau_growth:.3f}")
print(f"In solubility x, mean field        {(1 - m_mf) / 2:.4f}")
print(f"In solubility x, pair              {(1 - m_pair) / 2:.4f}")
print(f"In solubility x, Monte Carlo       {(1 - m_mc) / 2:.4f}")
print("Neglected effects, rough or assumed inputs")
print(f"C11, C12                           {c11 / 1e9:.0f}, {c12 / 1e9:.0f} GPa")
print(f"mismatch, lattice constant         {mismatch:.2f}, {lattice_nm:.2f} nm")
print(f"biaxial modulus                    {modulus / 1e9:.0f} GPa")
print(f"coherency energy term              {elastic_ev:.3f} eV per cation")
print(f"Omega minus coherency term         {omega_ev - elastic_ev:.3f} eV")
print(f"assumed vibrational entropy term   {vib_entropy:.1f} k_B per cation")
print(f"demixing with that entropy         {t_vib:.0f} K")
print(f"change from that entropy           {100 * (vib_factor - 1):.1f} %")
print(f"assumed asymmetry of Omega         {omega_slope:.2f} eV")
print(f"mean-field change from asymmetry   {100 * asymmetry_shift:.1f} %")
print(f"critical x with that asymmetry     {x_grid[spinodal.argmax()]:.3f}")
print("all tests passed")
```

It prints:

```
Demixing temperatures, k_B T / J
mean field                         12.00
fully connected model, exact sums  11.994
pair approximation, formula        10.9696
pair approximation, minimised      10.9690
rigorous upper bound from walks    10.478
Monte Carlo, this program          9.778 +- 0.010
Monte Carlo benchmark (input)      9.79
mean field / benchmark             1.226
pair approximation / benchmark     1.120
Walks and correlations
walks per first step, n=2..7       11 117 1225 12711 131143 1347679
bound on walk growth constant      10.510
pair <ss'> at its transition       0.0909
MC <ss'> at 9.8, 2048 sites        0.269
13 sites, tau=10: exact corr. sum  1.851
13 sites, tau=10: path bound       1.866
Binder cumulants at 9.6, 9.8, 10.0
256 sites                          0.539 0.486 0.435
2048 sites                         0.602 0.475 0.293
Susceptibility chi at k_B T / J = 13
mean field                         13.00
tree (pair) formula                6.92
random graph, 12 neighbours, MC    6.76
fcc, MC                            5.66
Example: pair-attraction model with a GaN-InN-like Omega, not the real alloy
Omega                              0.26 eV per cation
J                                  10.83 meV
J / k_B                            125.7 K
demixing, mean field               1509 K
demixing, pair approximation       1379 K
demixing, benchmark 9.79           1231 K
growth temperature                 1000 K
growth temperature, k_B T / J      7.954
In solubility x, mean field        0.0691
In solubility x, pair              0.0816
In solubility x, Monte Carlo       0.0874
Neglected effects, rough or assumed inputs
C11, C12                           240, 130 GPa
mismatch, lattice constant         0.10, 0.47 nm
biaxial modulus                    229 GPa
coherency energy term              0.371 eV per cation
Omega minus coherency term         -0.111 eV
assumed vibrational entropy term   0.2 k_B per cation
demixing with that entropy         1138 K
change from that entropy           -7.5 %
assumed asymmetry of Omega         0.02 eV
mean-field change from asymmetry   1.3 %
critical x with that asymmetry     0.444
all tests passed
```
